**Eshelby twist and the energy of a screw dislocation in a free cylinder**

A cylinder of radius $R$ with a parallel screw dislocation of Burgers vector $b$ at distance $xR$ from its axis twists by $b(1-x^2)/(\pi R^2)$ per unit length. The energy scale is $K=\mu b^2/(4\pi)$, where $\mu$ is the shear modulus. The program asserts equilibrium and a free side surface symbolically for hexagonal elasticity. It then solves the boundary problem by Fourier series and asserts that area integrals reproduce the torque, twist and energy formulas, and that the force on the line equals the negative energy slope. The output shows a central twist of $0.318310\,b/R^2$, an energy maximum at $0.5412R$ and a barrier of $0.1534K$. The central curvature is about $+2K/R^2$ with free twist and $-2K/R^2$ with twist prevented. For a model gadolinium wire of 20 nm radius, with rough material constants, the twist is about 26° per µm and the barrier 0.54 eV/nm. The remaining lines size neglected effects; the string estimates among them are rough.

## Verification by program

```python
"""
Result under test: a free cylinder (radius R) holding a parallel screw
dislocation (Burgers vector b) at distance x*R from its axis twists by
    alpha = -b (1-x^2) / (pi R^2)      per unit length,
and its relaxed elastic energy per length is
    E = K [ln(R/r0) + ln(1-x^2) - (1-x^2)^2],   K = mu b^2/(4 pi),
with a minimum at x=0 and a maximum at x=sqrt(1-1/sqrt(2)).
mu: shear modulus, r0: core radius. Numerical fields use R=b=mu=1.
The numerical boundary problem is solved by Fourier series, not by images.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

# Symbolic equilibrium and free side surface, hexagonal elasticity
X = sp.symbols("x y z", real=True)
px, py, pz = X
rad, pos, burg, tw, q = sp.symbols("R p b alpha q", positive=True)
c11, c12, c13, c33, c44 = sp.symbols("c11 c12 c13 c33 c44", positive=True)
disp = [-tw * py * pz, tw * px * pz,
        burg / (2 * sp.pi) * (sp.atan2(py, px - pos)
                              - sp.atan2(py, px - rad**2 / pos))]
eps = [[(sp.diff(disp[i], X[j]) + sp.diff(disp[j], X[i])) / 2
        for j in range(3)] for i in range(3)]
sxx = c11 * eps[0][0] + c12 * eps[1][1] + c13 * eps[2][2]
syy = c12 * eps[0][0] + c11 * eps[1][1] + c13 * eps[2][2]
szz = c13 * (eps[0][0] + eps[1][1]) + c33 * eps[2][2]
sxy = (c11 - c12) * eps[0][1]
sxz, syz = 2 * c44 * eps[0][2], 2 * c44 * eps[1][2]
stress = [[sxx, sxy, sxz], [sxy, syy, syz], [sxz, syz, szz]]
circle = {px: rad * (1 - q**2) / (1 + q**2), py: 2 * rad * q / (1 + q**2)}
for i in range(3):
    balance = sum(sp.diff(stress[i][j], X[j]) for j in range(3))
    assert sp.simplify(balance) == 0
    traction = (stress[i][0] * px + stress[i][1] * py).subs(circle)
    assert sp.simplify(traction) == 0

# Numerical solution in units R=b=mu=1
CORE = 1e-4


def correction_series(x):
    """Coefficients of the regular gradient that frees the side surface."""
    n = 512
    rim = np.exp(2j * np.pi * np.arange(n) / n)
    normal = (-1j / (2 * np.pi * (rim - x)) * rim).real
    return (-2 * np.fft.fft(normal)[1:161] / n)[::-1]


def solve_cylinder(x, n_phi=96, n_rho=64):
    """Return relaxed energy, relaxed twist, untwisted energy and torque."""
    phi = 2 * np.pi * (np.arange(n_phi) + 0.5) / n_phi
    edge = -x * np.cos(phi) + np.sqrt(1 - (x * np.sin(phi))**2)
    node, weight = np.polynomial.legendre.leggauss(n_rho)
    span = np.log(edge / CORE)[:, None]
    rho = CORE * np.exp(span * (node + 1) / 2)
    area = weight * span / 2 * rho**2 * (2 * np.pi / n_phi)
    local = rho * np.exp(1j * phi)[:, None]
    place = x + local
    # Complex shear: gamma_xz - i gamma_yz
    shear = -1j / (2 * np.pi * local) + np.polyval(correction_series(x), place)
    torque = np.sum(area * -(place * shear).imag)

    def energy(alpha):
        total = shear - 1j * alpha * np.conj(place)
        return 0.5 * np.sum(area * np.abs(total)**2)

    low, mid, high = energy(-0.5), energy(0.0), energy(0.5)
    curve = (low + high - 2 * mid) / 0.25
    slope = high - low
    return mid - slope**2 / (2 * curve), -slope / curve, mid, torque


def relaxed_formula(x):
    s = 1 - x * x
    return (np.log(1 / CORE) + np.log(s) - s * s) / (4 * np.pi)


def core_force(x):
    """Force on the line from the regular surface field and relaxed twist."""
    regular = np.polyval(correction_series(x), x)
    return -regular.imag + solve_cylinder(x)[1] * x


worst_energy = worst_twist = 0.0
for x in (0.0, 0.2, 0.4, 0.6, 0.75):
    energy, twist, untwisted, torque = solve_cylinder(x)
    s = 1 - x * x
    worst_energy = max(worst_energy, abs(energy - relaxed_formula(x)))
    worst_twist = max(worst_twist, abs(twist + s / np.pi))
    assert abs(torque - s / 2) < 1e-6
    assert abs(untwisted - np.log(s / CORE) / (4 * np.pi)) < 1e-6
assert worst_energy < 1e-6 and worst_twist < 1e-6

for x in (0.25, 0.5, 0.7):
    h = 1e-3
    slope = (solve_cylinder(x + h)[0] - solve_cylinder(x - h)[0]) / (2 * h)
    s = 1 - x * x
    assert abs(core_force(x) + slope) < 1e-5
    assert abs(core_force(x) - x * (1 / s - 2 * s) / (2 * np.pi)) < 1e-6

centre = solve_cylinder(0.0)
near = solve_cylinder(0.02)
curvature = 4 * np.pi * 2 * (near[0] - centre[0]) / 0.02**2
clamped_curvature = 4 * np.pi * 2 * (near[2] - centre[2]) / 0.02**2
assert abs(curvature - 2) < 3e-3        # quartic term at this step
assert abs(clamped_curvature + 2) < 3e-3

search = minimize_scalar(lambda x: -solve_cylinder(x)[0],
                         bounds=(0.3, 0.7), method="bounded",
                         options={"xatol": 1e-7})
x_max = np.sqrt(1 - 1 / np.sqrt(2))
assert abs(search.x - x_max) < 1e-4
barrier = 4 * np.pi * (-search.fun - centre[0])
assert abs(barrier - (1 - np.log(2)) / 2) < 1e-6
coarse = 4 * np.pi * (solve_cylinder(x_max, 48, 32)[0]
                      - solve_cylinder(0.0, 48, 32)[0])
mesh_shift = abs(coarse - barrier)
assert mesh_shift < 1e-5


def well(x):
    s = 1 - x * x
    return 1 + np.log(s) - s * s


x_exit = brentq(well, 0.6, 0.9)
assert abs(solve_cylinder(x_exit)[0] - centre[0]) < 1e-6

# Example: c-axis hcp-Gd wire; rough lattice and elastic constants
R_nm, b_nm, length_nm, temperature = 20.0, 0.58, 1000.0, 300.0
C11, C12, C13, C33, C44 = 68.0, 26.0, 21.0, 71.0, 21.0   # GPa
K_SI = C44 * 1e9 * (b_nm * 1e-9)**2 / (4 * np.pi)
K_eV = K_SI / const.e * 1e-9
alpha_nm = b_nm / (np.pi * R_nm**2)
degree_um = np.degrees(alpha_nm) * 1000
barrier_eV = barrier * K_eV
alpha_at_max = alpha_nm * (1 - x_max**2)

# Tilt of the wire away from c
voigt = np.zeros((6, 6))
voigt[:3, :3] = [[C11, C12, C13], [C12, C11, C13], [C13, C13, C33]]
voigt[3, 3] = voigt[4, 4] = C44
voigt[5, 5] = (C11 - C12) / 2
index = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
tensor = voigt[index[:, :, None, None], index[None, None, :, :]]
tilt_deg = 5.0
ct, st = np.cos(np.radians(tilt_deg)), np.sin(np.radians(tilt_deg))
turn = np.array([[1, 0, 0], [0, ct, -st], [0, st, ct]])
tilted = np.einsum("ia,jb,kc,ld,abcd->ijkl", turn, turn, turn, turn, tensor)
shear_change = max(abs(tilted[0, 2, 0, 2] / C44 - 1),
                   abs(tilted[1, 2, 1, 2] / C44 - 1))
coupling = max(abs(tilted[i, j, k, 2]) / C44 for k in (0, 1)
               for i, j in ((0, 0), (1, 1), (2, 2), (0, 1)))

# Thermal wandering of a string in the central well
log_size = np.log(R_nm / b_nm)
tension = K_eV * log_size
stiffness = 2 * K_eV / R_nm**2
kT = const.k * temperature / const.e
wave = 2 * np.pi * np.arange(-200000, 200001) / length_nm
variance = kT / length_nm * np.sum(1 / (stiffness + tension * wave**2))
closed_variance = kT / (2 * np.sqrt(stiffness * tension))
assert abs(variance / closed_variance - 1) < 1e-4   # finite mode cutoff
wander = np.sqrt(variance)

# Local bulge: energy integral against the solved string shape
bulge = 2 * quad(lambda x: np.sqrt(2 * log_size * max(well(x), 0.0)),
                 0, x_exit, limit=200)[0]


def string_rhs(_, state):
    x, slope, _energy = state
    s = 1 - x * x
    return [slope, -2 * x * (1 / s - 2 * s) / log_size,
            0.5 * log_size * slope**2 + well(x)]


def reached_centre(_, state):
    return state[0] - 1e-3


def reached_half(_, state):
    return state[0] - x_exit / 2


reached_centre.terminal = True
shape = solve_ivp(string_rhs, (0, 60), [x_exit, 0, 0], rtol=1e-10,
                  atol=1e-12, events=(reached_centre, reached_half))
assert len(shape.t_events[0]) == 1
assert abs(2 * shape.y[2, -1] / bulge - 1) < 1e-4
bulge_width = 2 * shape.t_events[1][0]
bulge_eV = bulge * K_eV * R_nm

# Largest restoring force, expressed as a resolved shear stress
pull = minimize_scalar(core_force, bounds=(0.05, 0.5), method="bounded")
assert pull.fun < 0
pull_MPa = -pull.fun * C44 * 1e3 * b_nm / R_nm

print("DIMENSIONLESS RESULTS (K = mu b^2/(4 pi))")
print(f"central twist by area integral: {-centre[1]:.6f} b/R^2")
print(f"1/pi for comparison: {1/np.pi:.6f}")
print(f"largest twist error, five positions: {worst_twist:.1e} b/R^2")
print(f"largest energy error, five positions: {worst_energy:.1e} mu b^2")
print(f"energy maximum, numerical search: {search.x:.5f} R")
print(f"energy maximum, formula: {x_max:.5f} R")
print(f"barrier from centre: {barrier:.5f} K")
print(f"barrier shift, 48x32 to 96x64 mesh: {mesh_shift:.1e} K")
print(f"central curvature, free twist: {curvature:.3f} K/R^2")
print(f"central curvature, no twist: {clamped_curvature:.3f} K/R^2")
print(f"energy equals central value again at: {x_exit:.4f} R")
print("EXAMPLE: c-axis hcp-Gd wire, rough material constants")
print(f"radius R: {R_nm:.1f} nm")
print(f"wire length: {length_nm:.0f} nm")
print(f"Burgers vector b: {b_nm:.2f} nm")
print(f"c11, c12, c13: {C11:.0f}, {C12:.0f}, {C13:.0f} GPa")
print(f"c33, c44: {C33:.0f}, {C44:.0f} GPa")
print(f"temperature: {temperature:.0f} K")
print(f"central twist: {alpha_nm:.3e} rad/nm")
print(f"central twist, converted: {degree_um:.1f} degree/um")
print(f"end-to-end twist: {np.degrees(alpha_nm*length_nm):.1f} degree")
print(f"twist at energy maximum: {alpha_at_max:.3e} rad/nm")
print(f"energy scale K: {K_eV:.3f} eV/nm")
print(f"position of energy maximum: {x_max*R_nm:.2f} nm from axis")
print(f"barrier per length: {barrier_eV:.3f} eV/nm")
print(f"barrier for rigid shift of whole line: {barrier_eV*length_nm:.0f} eV")
print("SIZE OF NEGLECTED EFFECTS")
print(f"surface shear from twist alone: {alpha_nm*R_nm:.4f}")
print(f"second-order axial strain scale: {(alpha_nm*R_nm)**2/2:.1e}")
print(f"two end regions of length R: {200*R_nm/length_nm:.1f} % of wire")
print(f"maximum to surface distance: {(1-x_max)*R_nm/b_nm:.1f} b")
print(f"axis tilt considered: {tilt_deg:.0f} degree")
print(f"largest axial shear stiffness change: {100*shear_change:.2f} %")
print(f"largest coupling to other strains: {100*coupling:.2f} % of c44")
print(f"barrier change for 10 % change of c44: {0.1*barrier_eV:.3f} eV/nm")
print(f"thermal energy kT: {kT:.4f} eV")
print(f"string tension K ln(R/b), rough: {tension:.2f} eV/nm")
print(f"rms thermal wandering per direction: {wander:.3f} nm")
print(f"local bulge escape energy, rough: {bulge_eV:.1f} eV")
print(f"bulge full width at half height: {bulge_width:.2f} R")
print(f"largest restoring stress: {pull_MPa:.1f} MPa")
print(f"position of largest restoring stress: {pull.x:.3f} R")
print("no test failed")
```

Printed output:

```
DIMENSIONLESS RESULTS (K = mu b^2/(4 pi))
central twist by area integral: 0.318310 b/R^2
1/pi for comparison: 0.318310
largest twist error, five positions: 5.7e-09 b/R^2
largest energy error, five positions: 1.6e-09 mu b^2
energy maximum, numerical search: 0.54120 R
energy maximum, formula: 0.54120 R
barrier from centre: 0.15343 K
barrier shift, 48x32 to 96x64 mesh: 5.6e-15 K
central curvature, free twist: 1.999 K/R^2
central curvature, no twist: -2.000 K/R^2
energy equals central value again at: 0.7411 R
EXAMPLE: c-axis hcp-Gd wire, rough material constants
radius R: 20.0 nm
wire length: 1000 nm
Burgers vector b: 0.58 nm
c11, c12, c13: 68, 26, 21 GPa
c33, c44: 71, 21 GPa
temperature: 300 K
central twist: 4.615e-04 rad/nm
central twist, converted: 26.4 degree/um
end-to-end twist: 26.4 degree
twist at energy maximum: 3.264e-04 rad/nm
energy scale K: 3.509 eV/nm
position of energy maximum: 10.82 nm from axis
barrier per length: 0.538 eV/nm
barrier for rigid shift of whole line: 538 eV
SIZE OF NEGLECTED EFFECTS
surface shear from twist alone: 0.0092
second-order axial strain scale: 4.3e-05
two end regions of length R: 4.0 % of wire
maximum to surface distance: 15.8 b
axis tilt considered: 5 degree
largest axial shear stiffness change: 0.47 %
largest coupling to other strains: 3.27 % of c44
barrier change for 10 % change of c44: 0.054 eV/nm
thermal energy kT: 0.0259 eV
string tension K ln(R/b), rough: 12.42 eV/nm
rms thermal wandering per direction: 0.166 nm
local bulge escape energy, rough: 71.5 eV
bulge full width at half height: 3.24 R
largest restoring stress: 21.1 MPa
position of largest restoring stress: 0.323 R
no test failed
```
